**Gate control of a two-dimensional channel with vanishing quantum capacitance**

The program tests the relation $d\psi/dV=C_{ox}/(C_{ox}+C_q)$, where $V$ and $\psi$ are the gate and channel potentials, $C_{ox}$ is the insulator capacitance per area and $C_q=dn/d\psi$ is the quantum capacitance of a channel with electron density $n$. It sums Fermi factors over plane-wave states, solves the gate equation by root finding, and asserts that the numerical slopes, total capacitances and swings agree with the derived formulas. At $V=0.2$ eV the total capacitance is about 0.03% of $C_{ox}$, while $d\psi/dV$ is 0.9997 and the swing is within 0.04% of its ideal value. Further assertions cover the half-slope point, the near independence of $C_q$ from the mass at equal low density, and the increase of the swing by a constant trap capacitance. A finite-difference solution of the field in the insulator is asserted to reproduce the capacitive divider in a long channel and a series formula in short, empty channels. In the short channels computed, setting $C_q=C_{ox}$ lowers the response to the gate further.

## Check in Python

```python
"""
Result under test: a gate moves the potential psi of a 2D channel by
    dpsi/dV = C_ox / (C_ox + C_q),
so a vanishing quantum capacitance C_q gives one-to-one gate control,
although the total capacitance dn/dV = C_ox C_q / (C_ox + C_q) vanishes.

Symbols (energies in eV, lengths in angstrom, e = 1 in potentials):
  V, psi : gate and channel potential energies measured from flat band
  n      : electrons per area;  T : thermal energy
  D      : density of states per area of the parabolic band
  C_ox   : insulator capacitance per area / e^2;  C_q = dn/dpsi
  C_it   : trap capacitance per area / e^2
  swing  : dV / dlog10(n)
Densities are computed by summing Fermi factors over plane-wave states in a
periodic box; the closed formulas are used only as the other side of tests.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
hbar2_over_me = hartree * bohr**2          # eV angstrom^2
coulomb = hartree * bohr                   # e^2/(4 pi eps0), eV angstrom

temperature = 300.0
T = const.k * temperature / const.e
mass_heavy, mass_light, degeneracy = 0.5, 0.1, 4
kappa, thickness, barrier = 4.0, 20.0, 0.5
C_ox = kappa / (4 * np.pi * coulomb * thickness)
C_it = 1.0e-4
ln10 = np.log(10.0)

# The box must be wide enough for the light band when it is degenerate.
box = 1200.0
k_axis = 2 * np.pi / box * np.arange(-120, 121)
k_squared = k_axis[:, None]**2 + k_axis[None, :]**2
band = {m: hbar2_over_me * k_squared / (2 * m)
        for m in (mass_heavy, mass_light)}


def dos(m):
    return degeneracy * m / (2 * np.pi * hbar2_over_me)


def density(psi, m=mass_heavy):
    """Explicit sum over box states; band edge is barrier - psi above mu."""
    return degeneracy / box**2 * expit((psi - barrier - band[m]) / T).sum()


def cq_numeric(psi, m=mass_heavy, step=1e-4):
    return (density(psi + step, m) - density(psi - step, m)) / (2 * step)


def cq_formula(psi, m=mass_heavy):
    return dos(m) * expit((psi - barrier) / T)


def channel_potential(V, m=mass_heavy, traps=0.0):
    def gauss(psi):
        return psi + (density(psi, m) + traps * psi) / C_ox - V
    return brentq(gauss, 0.0, V, xtol=1e-14, rtol=1e-14)


def gate_response(V, m=mass_heavy, traps=0.0, step=1e-4):
    """Numerical dpsi/dV, dn/dV and swing from two solved gate points."""
    low = channel_potential(V - step, m, traps)
    high = channel_potential(V + step, m, traps)
    n_low, n_high = density(low, m), density(high, m)
    return ((high - low) / (2 * step), (n_high - n_low) / (2 * step),
            2 * step / np.log10(n_high / n_low))


def field_response(length, ratio, h=0.5):
    """Mid-channel potential for unit gate potential and grounded contacts.

    Finite-difference field in the rectangular insulator. The channel plane
    carries a linear sheet charge with C_q = ratio * C_ox; no field below it.
    """
    nx, ny = int(round(length / h)), int(round(thickness / h))
    lateral = diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(nx - 1, nx - 1))
    vertical_diag = np.full(ny, 2.0)
    vertical_diag[0] = 1.0 + h * ratio / thickness
    off = -np.ones(ny - 1)
    vertical = diags([off, vertical_diag, off], [-1, 0, 1])
    weights = np.ones(ny)
    weights[0] = 0.5                       # half cell at the channel plane
    matrix = kron(diags(weights), lateral) + kron(vertical, identity(nx - 1))
    source = np.zeros((ny, nx - 1))
    source[-1] = 1.0
    solution = spsolve(matrix.tocsc(), source.ravel()).reshape(ny, nx - 1)
    return solution[0, nx // 2 - 1]


def series_response(length):
    j = np.arange(40)
    odd = 2 * j + 1
    terms = (-1.0)**j / (odd * np.cosh(odd * np.pi * length / (4 * thickness)))
    return 1 - 4 / np.pi * terms.sum()


# Density and quantum capacitance: state sum against closed forms.
for m in (mass_heavy, mass_light):
    for psi in (0.1, 0.3, 0.5, 0.6):
        closed = dos(m) * T * np.log1p(np.exp((psi - barrier) / T))
        assert abs(density(psi, m) / closed - 1) < 1e-6
        numeric = cq_numeric(psi, m)
        assert abs(numeric / cq_formula(psi, m) - 1) < 1e-5
        from_density = -dos(m) * np.expm1(-density(psi, m) / (dos(m) * T))
        assert abs(numeric / from_density - 1) < 1e-5

print(f"Temperature: {temperature:.0f} K; thermal energy T: {T:.6f} eV")
print(f"Heavy mass: {mass_heavy} m_e; light mass: {mass_light} m_e")
print(f"Spin-valley degeneracy: {degeneracy}")
print(f"Insulator: kappa = {kappa}, thickness = {thickness} angstrom")
print(f"Flat-band barrier: {barrier} eV")
print(f"C_ox: {C_ox:.4e} 1/(eV angstrom^2)")
print(f"D heavy: {dos(mass_heavy):.4e} 1/(eV angstrom^2)")
print(f"D light: {dos(mass_light):.4e} 1/(eV angstrom^2)")
print(f"D/C_ox heavy: {dos(mass_heavy) / C_ox:.3f}")
print(f"Ideal swing T ln10: {T * ln10:.5f} eV per decade"
      f" = {1000 * T * ln10:.2f} mV per decade")

# Gate sweep: solved gate equation against divider, series law and swing.
print("Gate sweep, heavy band. V, psi in eV; n in 1/angstrom^2;")
print("C_q in 1/(eV angstrom^2); C_g = dn/dV; swing in eV per decade")
print("V     psi      n          C_q        dpsi/dV  C_g/C_ox   swing")
slopes, totals = [], []
for V in (0.2, 0.3, 0.4, 0.5, 0.8, 1.2):
    psi = channel_potential(V)
    n, cq = density(psi), cq_formula(psi)
    slope, total, swing = gate_response(V)
    assert abs(slope - C_ox / (C_ox + cq)) < 1e-5
    assert abs(total / (C_ox * cq / (C_ox + cq)) - 1) < 1e-5
    assert abs(swing / (ln10 * (n / cq + n / C_ox)) - 1) < 1e-5
    assert swing > T * ln10
    slopes.append(slope)
    totals.append(total)
    print(f"{V:.1f}  {psi:.5f}  {n:.3e}  {cq:.3e}  {slope:.5f}"
          f"  {total / C_ox:.3e}  {swing:.5f}")
assert np.all(np.diff(slopes) < 0) and np.all(np.diff(totals) > 0)

# Leading departure from the ideal swing, deep in subthreshold.
V_deep = 0.2
z = np.exp((channel_potential(V_deep) - barrier) / T)
excess = gate_response(V_deep)[2] / (T * ln10) - 1
excess_formula = z * (0.5 + dos(mass_heavy) / C_ox)
assert abs(excess / excess_formula - 1) < 1e-2
print(f"Relative swing excess at V = {V_deep} eV: {excess:.3e}"
      f" (first order {excess_formula:.3e})")

# Half-slope point.
edge_half = T * np.log(dos(mass_heavy) / C_ox - 1)
psi_half = barrier - edge_half
V_half = psi_half + density(psi_half) / C_ox
slope_half = gate_response(V_half)[0]
assert abs(slope_half - 0.5) < 1e-5
print(f"Half-slope point: band edge {edge_half:.4f} eV above mu")
print(f"Half-slope point: V = {V_half:.4f} eV, dpsi/dV = {slope_half:.5f}")

# Light and heavy bands at equal gate potential, then at equal density.
V_equal = 0.4
slope_heavy = gate_response(V_equal, mass_heavy)[0]
slope_light = gate_response(V_equal, mass_light)[0]
cq_heavy = cq_numeric(channel_potential(V_equal, mass_heavy), mass_heavy)
cq_light = cq_numeric(channel_potential(V_equal, mass_light), mass_light)
assert cq_light < cq_heavy and slope_light > slope_heavy
print(f"At V = {V_equal} eV, C_q in 1/(eV angstrom^2):")
print(f"  heavy: C_q = {cq_heavy:.3e}, dpsi/dV = {slope_heavy:.5f}")
print(f"  light: C_q = {cq_light:.3e}, dpsi/dV = {slope_light:.5f}")

n_equal = 1.0e-6
psi_at_n = {m: brentq(lambda p: density(p, m) / n_equal - 1, 0.0, 0.6,
                      xtol=1e-14) for m in (mass_heavy, mass_light)}
cq_at_n = {m: cq_numeric(psi_at_n[m], m) for m in psi_at_n}
for m in cq_at_n:
    assert abs(cq_at_n[m] * T / n_equal - 1) < 5e-3
shift = psi_at_n[mass_light] - psi_at_n[mass_heavy]
shift_formula = T * np.log(dos(mass_heavy) / dos(mass_light))
assert abs(shift - shift_formula) < 5e-3 * T
print(f"At equal n = {n_equal:.1e} 1/angstrom^2:")
print(f"  n/T = {n_equal / T:.4e} 1/(eV angstrom^2)")
print(f"  C_q heavy = {cq_at_n[mass_heavy]:.4e} 1/(eV angstrom^2)")
print(f"  C_q light = {cq_at_n[mass_light]:.4e} 1/(eV angstrom^2)")
print(f"  psi shift light - heavy = {shift:.5f} eV"
      f" (T ln(D1/D2) = {shift_formula:.5f} eV)")

# Traps spoil the swing even when C_q vanishes.
for V in (0.2, 0.4, 0.5):
    psi = channel_potential(V, traps=C_it)
    n, cq = density(psi), cq_formula(psi)
    expected = ln10 * n / cq * (1 + (cq + C_it) / C_ox)
    assert abs(gate_response(V, traps=C_it)[2] / expected - 1) < 1e-5
slope_trap, _, swing_trap = gate_response(V_deep, traps=C_it)
limit_trap = T * ln10 * (1 + C_it / C_ox)
assert abs(swing_trap / limit_trap - 1) < 1e-3
print(f"Trap capacitance: {C_it:.1e} 1/(eV angstrom^2),"
      f" C_it/C_ox = {C_it / C_ox:.4f}")
print(f"With traps at V = {V_deep} eV: dpsi/dV = {slope_trap:.5f}")
print(f"  swing = {swing_trap:.5f} eV per decade"
      f" (limit {limit_trap:.5f})")

# Field solution: long channel gives the divider, short channel the series.
long_length = 240.0
print(f"Field solution, L = {long_length:.0f} angstrom, mid-channel response:")
for ratio in (0.0, 0.1, 1.0):
    response = field_response(long_length, ratio)
    assert abs(response - 1 / (1 + ratio)) < 5e-4   # residual contact effect
    print(f"  C_q/C_ox = {ratio:.1f}: {response:.4f}"
          f" (divider {1 / (1 + ratio):.4f})")
print("Short channels, mid-channel response to the gate:")
for length in (40.0, 60.0, 100.0):
    empty = field_response(length, 0.0)
    filled = field_response(length, 1.0)
    assert abs(empty - series_response(length)) < 1e-3  # grid error
    assert filled < empty
    print(f"  L = {length:.0f} angstrom: C_q = 0: {empty:.4f}"
          f" (series {series_response(length):.4f}); C_q = C_ox: {filled:.4f}")

print("ALL CHECKS PASSED")
```

Output:

```
Temperature: 300 K; thermal energy T: 0.025852 eV
Heavy mass: 0.5 m_e; light mass: 0.1 m_e
Spin-valley degeneracy: 4
Insulator: kappa = 4.0, thickness = 20.0 angstrom
Flat-band barrier: 0.5 eV
C_ox: 1.1053e-03 1/(eV angstrom^2)
D heavy: 4.1773e-02 1/(eV angstrom^2)
D light: 8.3546e-03 1/(eV angstrom^2)
D/C_ox heavy: 37.795
Ideal swing T ln10: 0.05953 eV per decade = 59.53 mV per decade
Gate sweep, heavy band. V, psi in eV; n in 1/angstrom^2;
C_q in 1/(eV angstrom^2); C_g = dn/dV; swing in eV per decade
V     psi      n          C_q        dpsi/dV  C_g/C_ox   swing
0.2  0.19999  9.851e-09  3.810e-07  0.99966  3.446e-04  0.05955
0.3  0.29958  4.639e-07  1.794e-05  0.98403  1.597e-02  0.06051
0.4  0.38749  1.382e-05  5.313e-04  0.67537  3.246e-01  0.08870
0.5  0.43201  7.515e-05  2.808e-03  0.28243  7.176e-01  0.21818
0.8  0.47588  3.582e-04  1.179e-02  0.08569  9.143e-01  0.81626
1.2  0.50113  7.724e-04  2.134e-02  0.04923  9.508e-01  1.69254
Relative swing excess at V = 0.2 eV: 3.493e-04 (first order 3.493e-04)
Half-slope point: band edge 0.0932 eV above mu
Half-slope point: V = 0.4330 eV, dpsi/dV = 0.50000
At V = 0.4 eV, C_q in 1/(eV angstrom^2):
  heavy: C_q = 5.313e-04, dpsi/dV = 0.67537
  light: C_q = 1.496e-04, dpsi/dV = 0.88080
At equal n = 1.0e-06 1/angstrom^2:
  n/T = 3.8682e-05 1/(eV angstrom^2)
  C_q heavy = 3.8664e-05 1/(eV angstrom^2)
  C_q light = 3.8592e-05 1/(eV angstrom^2)
  psi shift light - heavy = 0.04166 eV (T ln(D1/D2) = 0.04161 eV)
Trap capacitance: 1.0e-04 1/(eV angstrom^2), C_it/C_ox = 0.0905
With traps at V = 0.2 eV: dpsi/dV = 0.91688
  swing = 0.06492 eV per decade (limit 0.06491)
Field solution, L = 240 angstrom, mid-channel response:
  C_q/C_ox = 0.0: 0.9998 (divider 1.0000)
  C_q/C_ox = 0.1: 0.9090 (divider 0.9091)
  C_q/C_ox = 1.0: 0.5000 (divider 0.5000)
Short channels, mid-channel response to the gate:
  L = 40 angstrom: C_q = 0: 0.5000 (series 0.5000); C_q = C_ox: 0.3143
  L = 60 angstrom: C_q = 0: 0.7615 (series 0.7615); C_q = C_ox: 0.4301
  L = 100 angstrom: C_q = 0: 0.9498 (series 0.9499); C_q = C_ox: 0.4907
ALL CHECKS PASSED
```
